# Why a hydrogenic estimate cannot show nitrogen is shallow in ZnO: a numerical check

```python
"""
Result under test: mass and dielectric constant do not fix an acceptor level.
A central-cell attraction and local relaxation can make it deep, and they
cooperate.  This is a model calculation, not a calculation of ZnO.

One hole moves on a cubic lattice; its band edge is the energy zero.
t: hopping, a: spacing, eps_r: static dielectric constant
U: extra attraction on the impurity site; n0: hole weight on that site
q: local distortion; F: hole-lattice force; K: stiffness; Lam = F^2/K
S: residual self-repulsion, with energy S*n0^2/2
b: binding at fixed q; level: thermal (0/-) level above the valence band
Energies are in eV and lengths in angstrom unless a label says otherwise.
"""
import numpy as np
import scipy.constants as sc
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse.linalg import eigsh

t, a, eps_r = 0.5, 3.0, 8.0
U, F, K, S_error = 1.0, 8.0, 32.0, 1.5
Lam = F**2 / K
n_axis = 25

kin = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
mass = kin / (t * a**2)


def hydrogenic(eps):
    return rydberg * mass / eps**2, bohr * eps / mass


# Mean of 1/r over a unit cube: closed form against direct 3D quadrature.
cube_mean = 3 * np.log(2 + np.sqrt(3)) - np.pi / 2
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 4, weights / 4
gx, gy, gz = np.meshgrid(nodes, nodes, nodes, indexing="ij")
gw = np.einsum("i,j,k->ijk", weights, weights, weights)
cube_quad = 8 * np.sum(gw / np.sqrt(gx**2 + gy**2 + gz**2))
assert abs(cube_quad - cube_mean) < 2e-3

# Reflection-even basis: only one octant of the lattice is stored.
ix, iy, iz = np.indices((n_axis,) * 3).reshape(3, -1)
radius = a * np.sqrt(ix**2 + iy**2 + iz**2)
multiplicity = 2.0 ** ((ix > 0).astype(int) + (iy > 0) + (iz > 0))


def lattice_hamiltonian(eps):
    hop = -t * np.ones(n_axis - 1)
    hop[0] *= np.sqrt(2)
    h1 = sparse.diags([hop, hop], [-1, 1], format="csr")
    one = sparse.identity(n_axis, format="csr")
    kinetic = (sparse.kron(sparse.kron(h1, one), one)
               + sparse.kron(sparse.kron(one, h1), one)
               + sparse.kron(sparse.kron(one, one), h1))
    potential = np.empty(n_axis**3)
    potential[1:] = coul / (eps * radius[1:])
    potential[0] = cube_mean * coul / (eps * a)
    return (kinetic + sparse.diags(6 * t - potential)).tocsr()


def trial(decay):
    psi = np.sqrt(multiplicity) * np.exp(-radius / decay)
    return psi / np.linalg.norm(psi)


def full_state(H, shift):
    """Lowest state of the full lattice with extra central attraction."""
    change = sparse.csr_matrix(([-shift], ([0], [0])), shape=H.shape)
    energy, vector = eigsh(H + change, k=1, which="SA", ncv=40,
                           v0=trial(4.0), tol=1e-10)
    return -energy[0], vector[0, 0]**2


H = lattice_hamiltonian(eps_r)
E_H, a_H = hydrogenic(eps_r)
b_zero, n_zero = full_state(H, 0.0)
E_H_wide, a_H_wide = hydrogenic(2 * eps_r)
b_wide, _ = full_state(lattice_hamiltonian(2 * eps_r), 0.0)
# Discreteness errors are larger when the radius is under two spacings.
assert abs(b_zero / E_H - 1) < 0.25
assert abs(b_wide / E_H_wide - 1) < 0.06


def krylov_chain(H, length=160):
    """Orthogonal chain from the impurity site; U changes its first entry."""
    Q = np.zeros((length, H.shape[0]))
    Q[0, 0] = 1.0
    diagonal, coupling = np.zeros(length), np.zeros(length - 1)
    for j in range(length):
        w = H @ Q[j]
        diagonal[j] = Q[j] @ w
        for _ in range(2):
            w -= Q[:j + 1].T @ (Q[:j + 1] @ w)
        if j + 1 < length:
            coupling[j] = np.linalg.norm(w)
            Q[j + 1] = w / coupling[j]
    return diagonal, coupling


chain_diagonal, chain_coupling = krylov_chain(H)


def chain_state(shift):
    diagonal = chain_diagonal.copy()
    diagonal[0] -= shift
    energy, vector = eigh_tridiagonal(diagonal, chain_coupling,
                                      select="i", select_range=(0, 0))
    return -energy[0], vector[0, 0]**2


def relaxed_level(central, strength):
    """Return level, lattice-induced shift, fixed-q binding and n0."""
    if strength == 0:
        binding, weight = chain_state(central)
        return binding, 0.0, binding, weight

    def negative_level(x):
        return -chain_state(central + x)[0] + x**2 / (2 * strength)

    grid = np.linspace(0, strength, 121)
    best = int(np.argmin([negative_level(x) for x in grid]))
    bounds = (grid[max(best - 1, 0)], grid[min(best + 1, 120)])
    fit = minimize_scalar(negative_level, bounds=bounds, method="bounded",
                          options={"xatol": 1e-9})
    binding, weight = chain_state(central + fit.x)
    return -fit.fun, fit.x, binding, weight


# Chain, site-weight derivative and convexity against full diagonalization.
step = 0.05
b_minus, _ = full_state(H, U - step)
b_center, n_center = full_state(H, U)
b_plus, _ = full_state(H, U + step)
assert abs(chain_state(0.0)[0] - b_zero) < 1e-5
assert abs(chain_state(U)[0] - b_center) < 1e-6
assert abs((b_plus - b_minus) / (2 * step) - chain_state(U)[1]) < 5e-3
assert b_plus - 2 * b_center + b_minus > 0


def full_minimum(central, self_repulsion):
    """Minimize energy over the whole wavefunction and q together."""
    def energy_gradient(z):
        psi, q = z[:-1], z[-1]
        norm = psi @ psi
        Hpsi = H @ psi
        mean = psi @ Hpsi / norm
        n0 = psi[0]**2 / norm
        energy = (mean - (central + F * q) * n0 + K * q**2 / 2
                  + self_repulsion * n0**2 / 2)
        slope = -(central + F * q) + self_repulsion * n0
        gradient = 2 * (Hpsi - mean * psi - slope * n0 * psi) / norm
        gradient[0] += 2 * slope * psi[0] / norm
        return energy, np.append(gradient, K * q - F * n0)

    solutions = []
    for decay in (1.0, 5.0):
        psi = trial(decay)
        start = np.append(psi, F * psi[0]**2 / K)
        solutions.append(minimize(
            energy_gradient, start, jac=True, method="L-BFGS-B",
            options={"maxiter": 1500, "maxfun": 2000, "maxcor": 20,
                     "ftol": 1e-14, "gtol": 1e-7}))
    best = min(solutions, key=lambda result: result.fun)
    psi, q = best.x[:-1], best.x[-1]
    return best.fun, q, psi[0]**2 / (psi @ psi)


central_only = relaxed_level(U, 0.0)
lattice_only = relaxed_level(0.0, Lam)
both = relaxed_level(U, Lam)
with_error = relaxed_level(U, Lam - S_error)

E_lattice, _, _ = full_minimum(0.0, 0.0)
E_both, q_both, n_both = full_minimum(U, 0.0)
E_error, q_error, n_error = full_minimum(U, S_error)
assert abs(-E_lattice - lattice_only[0]) < 2e-4
assert abs(-E_both - both[0]) < 2e-4
assert abs(-E_error - with_error[0]) < 2e-4
assert abs(q_both - F * both[3] / K) < 2e-3

# Thermal and vertical energies: total energy against a full eigenvalue.
vertical, _ = full_state(H, U + F * q_both)
assert abs(vertical - (-E_both + K * q_both**2 / 2)) < 5e-4

# Hole eigenvalue minus total-energy difference at fixed geometry.
binding_mf, _ = full_state(H, U + F * q_error - S_error * n_error)
koopmans_gap = -binding_mf - (E_error - K * q_error**2 / 2)
assert abs(koopmans_gap - S_error * n_error**2 / 2) < 2e-3

# Cooperation and depth are outcomes of the calculated states.
gain_fixed = central_only[0] - b_zero
gain_relaxed = both[0] - lattice_only[0]
assert gain_relaxed > gain_fixed
assert both[0] > 3 * E_H
assert both[3] > 0.5 > n_zero
assert with_error[0] < both[0]

# Uncompensated hole density: mass action against Fermi-Dirac neutrality.
temperature, acceptors, degeneracy = 300.0, 1e19, 2
kT = sc.k * temperature / sc.e
Nv = 2e-6 * (mass * sc.m_e * sc.k * temperature
             / (2 * np.pi * sc.hbar**2))**1.5


def holes_mass_action(level):
    c = Nv / degeneracy * np.exp(-level / kT)
    return 2 * c * acceptors / (c + np.sqrt(c**2 + 4 * c * acceptors))


def holes_neutrality(level):
    def density(fermi):
        y = fermi / kT
        integral = quad(lambda s: 2 * s**2 * np.exp(-s**2)
                        / (1 + np.exp(-s**2 - y)), 0, 8, epsabs=0)[0]
        return Nv * 2 / np.sqrt(np.pi) * np.exp(-y) * integral

    def mismatch(fermi):
        ionized = acceptors / (1 + degeneracy
                               * np.exp((level - fermi) / kT))
        return np.log(density(fermi) / ionized)

    return density(brentq(mismatch, -0.2, level + 0.5))


p_hydrogenic = holes_mass_action(E_H)
p_deep = holes_mass_action(both[0])
assert abs(holes_neutrality(E_H) / p_hydrogenic - 1) < 0.02
assert abs(holes_neutrality(both[0]) / p_deep - 1) < 0.001

central_values = (-0.5, 0.0, 0.5, 1.0, 1.5)
central_scan = [(u, chain_state(u)[0], relaxed_level(u, Lam))
                for u in central_values]
assert np.all(np.diff([row[2][0] for row in central_scan]) > 0)
error_scan = [(s, relaxed_level(U, Lam - s)) for s in (0.0, 0.75, 1.5)]
assert np.all(np.diff([row[1][0] for row in error_scan]) < 0)

print(f"hopping t = {t:.2f} eV; spacing a = {a:.2f} angstrom")
print(f"static dielectric constant = {eps_r:.1f}")
print(f"band mass = {mass:.4f} electron masses")
print(f"central attraction U = {U:.2f} eV")
print(f"force F = {F:.1f} eV/angstrom; K = {K:.1f} eV/angstrom^2")
print(f"relaxation strength Lambda = {Lam:.2f} eV")
print(f"hydrogenic energy = {E_H:.4f} eV")
print(f"hydrogenic radius = {a_H:.3f} angstrom")
print(f"Coulomb tail on lattice, U=0: binding = {b_zero:.4f} eV")
print(f"Coulomb tail on lattice, U=0: site weight = {n_zero:.4f}")
print(f"doubled dielectric constant: hydrogenic = {E_H_wide:.5f} eV")
print(f"doubled dielectric constant: lattice = {b_wide:.5f} eV")
print(f"doubled dielectric constant: radius = {a_H_wide:.3f} angstrom")
print(f"central cell only: level = {central_only[0]:.4f} eV")
print(f"central cell only: site weight = {central_only[3]:.4f}")
print(f"relaxation only: level = {lattice_only[0]:.4f} eV")
print(f"relaxation only: site weight = {lattice_only[3]:.4f}")
print(f"both: thermal level = {both[0]:.4f} eV")
print(f"both: site weight = {both[3]:.4f}")
print(f"both: distortion q = {q_both:.4f} angstrom")
print(f"both: elastic energy = {K * q_both**2 / 2:.4f} eV")
print(f"both: vertical ionization energy = {vertical:.4f} eV")
print(f"gain from U, fixed lattice = {gain_fixed:.4f} eV")
print(f"gain from U, relaxed lattice = {gain_relaxed:.4f} eV")
print("same hydrogenic energy, different central cells:")
for u, fixed, relaxed in central_scan:
    print(f"  U={u:.2f} eV: fixed {fixed:.4f} eV, relaxed "
          f"{relaxed[0]:.4f} eV, relaxed weight {relaxed[3]:.4f}")
print("effect of residual self-repulsion:")
for s, result in error_scan:
    print(f"  S={s:.2f} eV: level {result[0]:.4f} eV, "
          f"weight {result[3]:.4f}")
print(f"S={S_error:.2f} eV: eigenvalue mismatch = {koopmans_gap:.4f} eV")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"acceptor density = {acceptors:.2e} cm^-3; g = {degeneracy}")
print(f"valence-band density Nv = {Nv:.3e} cm^-3")
print(f"holes from hydrogenic level = {p_hydrogenic:.3e} cm^-3")
print(f"holes from deep level = {p_deep:.3e} cm^-3")
print(f"ionized fraction, hydrogenic = {p_hydrogenic / acceptors:.3e}")
print(f"ionized fraction, deep = {p_deep / acceptors:.3e}")
print("all assertions hold")
```

It prints:

```
hopping t = 0.50 eV; spacing a = 3.00 angstrom
static dielectric constant = 8.0
band mass = 0.8467 electron masses
central attraction U = 1.00 eV
force F = 8.0 eV/angstrom; K = 32.0 eV/angstrom^2
relaxation strength Lambda = 2.00 eV
hydrogenic energy = 0.1800 eV
hydrogenic radius = 5.000 angstrom
Coulomb tail on lattice, U=0: binding = 0.1857 eV
Coulomb tail on lattice, U=0: site weight = 0.0694
doubled dielectric constant: hydrogenic = 0.04500 eV
doubled dielectric constant: lattice = 0.04513 eV
doubled dielectric constant: radius = 10.000 angstrom
central cell only: level = 0.3869 eV
central cell only: site weight = 0.4101
relaxation only: level = 0.1925 eV
relaxation only: site weight = 0.1005
both: thermal level = 0.8548 eV
both: site weight = 0.8614
both: distortion q = 0.2153 angstrom
both: elastic energy = 0.7420 eV
both: vertical ionization energy = 1.5967 eV
gain from U, fixed lattice = 0.2012 eV
gain from U, relaxed lattice = 0.6623 eV
same hydrogenic energy, different central cells:
  U=-0.50 eV: fixed 0.1621 eV, relaxed 0.1632 eV, relaxed weight 0.0349
  U=0.00 eV: fixed 0.1857 eV, relaxed 0.1925 eV, relaxed weight 0.1005
  U=0.50 eV: fixed 0.2433 eV, relaxed 0.4422 eV, relaxed weight 0.7749
  U=1.00 eV: fixed 0.3869 eV, relaxed 0.8548 eV, relaxed weight 0.8614
  U=1.50 eV: fixed 0.6513 eV, relaxed 1.2964 eV, relaxed weight 0.9013
effect of residual self-repulsion:
  S=0.00 eV: level 0.8548 eV, weight 0.8614
  S=0.75 eV: level 0.6053 eV, weight 0.7541
  S=1.50 eV: level 0.4429 eV, weight 0.5421
S=1.50 eV: eigenvalue mismatch = 0.2204 eV
temperature = 300 K; kT = 0.02585 eV
acceptor density = 1.00e+19 cm^-3; g = 2
valence-band density Nv = 1.955e+19 cm^-3
holes from hydrogenic level = 2.996e+17 cm^-3
holes from deep level = 6.537e+11 cm^-3
ionized fraction, hydrogenic = 2.996e-02
ionized fraction, deep = 6.537e-08
all assertions hold
```
